## Question

A mask with one long straight edge is held parallel to a wafer at a gap $g$ and lit at normal incidence by a plane wave of wavelength $\lambda$. Geometrical optics gives a step from dark to bright at the wafer. I want to know what scalar diffraction puts in place of that step, right below the edge:

1. What fraction of the clear-field intensity arrives at the geometric edge?
2. How steep is the intensity there, and what is the logarithmic slope that controls how far the printed edge moves when the dose changes?

Please derive this from the wave equation, without quoting the Fresnel integrals as a starting point. My case is X-rays of 0.8 nm with a gap of 15 µm.

## Answer

With $I$ measured in units of the clear-field intensity, and $x$ measured from the geometric edge into the bright side,

$$I(0)=\frac14,\qquad \left.\frac{dI}{dx}\right|_{0}=\frac{1}{\sqrt{2\lambda g}},\qquad \left.\frac{d\ln I}{dx}\right|_{0}=\frac{4}{\sqrt{2\lambda g}} .$$

The quarter comes from a symmetry: the field at the edge is half the clear field. The slope comes from the field gradient there, which is 45° out of phase with the field itself. The derivation follows.

### Premises and conventions

- The light is monochromatic and described by one scalar field $E(x,z)\,e^{-i\omega t}$. The edge runs along $y$, and nothing depends on $y$.
- The wave travels towards $+z$. The mask is at $z=0$ and the wafer at $z=g$. The gap is uniform, $\lambda$ is the wavelength in it, and $k=2\pi/\lambda$.
- The mask is thin. It is opaque for $x<0$ and open for $x>0$. Just behind it the field is zero in the opaque part and equals the undisturbed incident field in the open part.
- Propagation is paraxial, in the sense defined in step 1.
- The wafer sends no wave back into the gap. The intensity is the squared modulus of the field, divided by its value without the mask.

### Step 1: the equation for the envelope

In the gap the field obeys the Helmholtz equation

$$\frac{\partial^2E}{\partial x^2}+\frac{\partial^2E}{\partial z^2}+k^2E=0 .$$

Split off the carrier wave by writing $E=A(x,z)\,e^{ikz}$, with $A=1$ for the undisturbed incident wave. Two derivatives in $z$ give

$$\frac{\partial^2E}{\partial z^2}=\left(\frac{\partial^2A}{\partial z^2}+2ik\frac{\partial A}{\partial z}-k^2A\right)e^{ikz}.$$

The terms in $k^2$ cancel. The paraxial premise is that $\partial^2A/\partial z^2$ is dropped, which leaves

$$2ik\,\frac{\partial A}{\partial z}+\frac{\partial^2A}{\partial x^2}=0. \tag{1}$$

The mask supplies the starting values

$$A(x,0^+)=\begin{cases}0,&x<0\\ 1,&x>0.\end{cases}\tag{2}$$

### Step 2: two variables become one

The starting values contain no length: stretching $x$ by any positive factor leaves the step unchanged. Equation (1) also keeps its form when $x$ is stretched by a factor $s$ and $z$ by $s^2$. This suggests a solution that depends on the ratio $x/\sqrt z$ alone. Choose the dimensionless form

$$w=x\sqrt{\frac{2}{\lambda z}},\qquad A(x,z)=f(w).$$

The derivatives needed are

$$\frac{\partial A}{\partial z}=-\frac{w}{2z}f'(w),\qquad \frac{\partial^2A}{\partial x^2}=\frac{2}{\lambda z}f''(w).$$

Insert them into (1) and multiply by $\lambda z/2$:

$$f''(w)=\frac{ik\lambda}{2}\,w\,f'(w)=i\pi w\,f'(w).$$

This is a first-order equation for $f'$, with the solution

$$f'(w)=c\,e^{i\pi w^2/2}, \tag{3}$$

where $c$ is a constant. The factor 2 in the definition of $w$ was chosen to give this exponent.

### Step 3: the constant

As $z\to0^+$ at fixed $x<0$, $w\to-\infty$; at fixed $x>0$, $w\to+\infty$. The starting values (2) therefore require

$$f(-\infty)=0,\qquad f(+\infty)=1.$$

The first condition gives

$$f(w)=c\int_{-\infty}^{w}e^{i\pi u^2/2}\,du, \tag{4}$$

and the second requires the value of the complete integral. Start with the half-line integral and turn the path by 45° in the complex plane, $u=e^{i\pi/4}t$. On the new path $i\pi u^2/2=-\pi t^2/2$.

The integrand has no singularities, so the two paths differ by the contribution of the arc $u=Re^{i\theta}$, $0\le\theta\le\pi/4$. There the modulus of the integrand is $e^{-(\pi R^2/2)\sin2\theta}$. Since $\sin2\theta\ge4\theta/\pi$ on this interval, the arc contributes at most

$$R\int_0^{\pi/4}e^{-2R^2\theta}\,d\theta<\frac{1}{2R},$$

which vanishes as $R\to\infty$. Hence

$$\int_0^\infty e^{i\pi u^2/2}\,du=e^{i\pi/4}\int_0^\infty e^{-\pi t^2/2}\,dt=\frac{e^{i\pi/4}}{\sqrt2}=\frac{1+i}{2}.$$

The integrand is even in $u$, so the complete integral is $1+i$. The condition $f(+\infty)=1$ now fixes

$$c=\frac{1}{1+i}=\frac{1-i}{2}=\frac{e^{-i\pi/4}}{\sqrt2}. \tag{5}$$

### Step 4: this is the solution sought

The form $A=f(w)$ was a trial form, so its uniqueness needs an argument. The function $f$ is continuous and has finite limits at both ends, so it is bounded. It approaches the step (2) at each $x\neq0$ as $z\to0^+$. By dominated convergence it also does so when integrated against any smooth, rapidly decreasing test function of $x$.

Suppose a second bounded solution approaches the same step in this sense. The difference of the two solutions starts from zero. Take its Fourier transform in $x$, with transverse wavenumber $q$. Equation (1) becomes

$$\frac{\partial\hat A}{\partial z}=-\frac{iq^2}{2k}\hat A ,$$

so each component changes by the phase factor $e^{-iq^2z/2k}$. A difference that starts from zero stays zero. Within the bounded solutions of (1), $f(w)$ is therefore the field behind the edge.

### Step 5: the quarter

The integrand in (4) is even, so the part from $-\infty$ to 0 is half of the complete integral:

$$f(0)=c\,\frac{1+i}{2}=\frac12,\qquad I(0)=|f(0)|^2=\frac14. \tag{6}$$

The same result follows from complementary masks. Let a second mask be open where the first is opaque. Equation (1) is linear, and the two starting fields add up to the clear field, so the two fields at the wafer also add up to 1. The second mask is the mirror image of the first, and both give the same field at $x=0$. Each therefore supplies half of the clear-field amplitude. Squaring the half gives the quarter.

Neither $\lambda$ nor $g$ enters (6). Within the premises, the intensity at the geometric edge is a quarter of the clear-field value for every positive gap.

### Step 6: the slope

At the wafer $z=g$. The chain rule with (3) and (5) gives the field gradient

$$\frac{\partial A}{\partial x}=\sqrt{\frac{2}{\lambda g}}\;c\,e^{i\pi x^2/(\lambda g)}=\frac{e^{-i\pi/4}}{\sqrt{\lambda g}}\,e^{i\pi x^2/(\lambda g)} .$$

At the edge its modulus is $1/\sqrt{\lambda g}$ and its phase is $-45°$. The field itself is the real number $1/2$ there. Differentiating $I=A^*A$ gives

$$\left.\frac{dI}{dx}\right|_0=2\,\mathrm{Re}\left[A^*\frac{\partial A}{\partial x}\right]_0=2\cdot\frac12\cdot\frac{\cos45°}{\sqrt{\lambda g}}=\frac{1}{\sqrt{2\lambda g}}. \tag{7}$$

The component of the gradient in phase with the field changes the intensity to first order. The component in quadrature turns the phase of the field. This is the origin of the factor $1/\sqrt2$.

Dividing (7) by (6) gives the logarithmic slope

$$\left.\frac{d\ln I}{dx}\right|_0=\frac{1/\sqrt{2\lambda g}}{1/4}=\frac{4}{\sqrt{2\lambda g}}. \tag{8}$$

Both slopes scale as $g^{-1/2}$, so a gap four times as wide halves them.

### Step 7: the profile around the edge

To connect this with the usual notation, define

$$C(w)=\int_0^w\cos\frac{\pi u^2}{2}\,du,\qquad S(w)=\int_0^w\sin\frac{\pi u^2}{2}\,du .$$

Equation (4) then reads $f=c\,[(\tfrac12+C)+i(\tfrac12+S)]$. Since $|c|^2=\tfrac12$,

$$I=\frac12\left[\left(\frac12+C(w)\right)^2+\left(\frac12+S(w)\right)^2\right],\qquad w=x\sqrt{\frac{2}{\lambda g}}. \tag{9}$$

The behaviour close to the edge follows from expanding the exponential in (3) and integrating:

$$f(w)=\frac12+c\left(w+\frac{i\pi}{6}w^3+\dots\right).$$

Now take the squared modulus, using $\mathrm{Re}\,c=\mathrm{Re}(ic)=\tfrac12$ and $|c|^2=\tfrac12$:

$$I=\frac14+\frac w2+\frac{w^2}{2}+\frac{\pi w^3}{12}+O(w^4).$$

The positive quadratic term shows that the ordinary slope is still rising as one crosses the edge into the bright side. The logarithm behaves differently. Write $4I=1+h$ with $h=2w+2w^2+\pi w^3/3+\dots$ and use $\ln(1+h)=h-h^2/2+h^3/3-\dots$:

$$\ln(4I)=2w+(2-2)\,w^2+\left(\frac{\pi}{3}-4+\frac83\right)w^3+O(w^4).$$

The quadratic term cancels, so

$$\ln(4I)=2w-\frac{4-\pi}{3}w^3+O(w^4),\qquad \frac{d\ln I}{dw}=2-(4-\pi)w^2+O(w^3). \tag{10}$$

Because $\pi<4$, the logarithmic slope has a local maximum at the geometric edge. Multiplying its value 2 by $dw/dx=\sqrt{2/(\lambda g)}$ reproduces (8).

### Step 8: what the logarithmic slope does to a printed edge

Add one premise about the resist: its printed boundary lies where the local dose equals a fixed threshold $D_t$. If the clear-field dose is $D$, the boundary satisfies

$$D\,I(x)=D_t .$$

By (6), the boundary falls on the geometric edge when $D=D_0=4D_t$. Change the dose to $D$ and take the logarithm of the threshold condition:

$$\ln\big(4I(x)\big)=-\ln\frac{D}{D_0}.$$

To first order in $x$ the left side is the logarithmic slope (8) times $x$. Therefore

$$x\approx-\frac{\sqrt{2\lambda g}}{4}\,\ln\frac{D}{D_0}. \tag{11}$$

A higher dose moves the boundary into the shadow, towards negative $x$. The next correction to the left side is cubic in $x$, because the quadratic term in (10) is zero.

### Numerical illustration: 0.8 nm X-rays, 15 µm gap

The length in the slope formula is

$$\sqrt{2\lambda g}=155\ \text{nm}.$$

At the geometric edge the intensity is one quarter of the clear field, and

$$\left.\frac{dI}{dx}\right|_0=6.45\ \mu\text{m}^{-1},\qquad \left.\frac{d\ln I}{dx}\right|_0=25.8\ \mu\text{m}^{-1}.$$

Equation (9) and its logarithmic derivative, evaluated at the edge and 40 nm to either side, give:

| Position | $I$ (clear field = 1) | $d\ln I/dx$ (µm⁻¹) |
|---|---:|---:|
| 40 nm into the shadow | 0.0920 | 23.5 |
| geometric edge | 0.250 | 25.8 |
| 40 nm into the bright side | 0.671 | 22.2 |

The logarithmic slope is smaller at both outer points than at the edge, in line with (10).

Now raise the dose by 10 % from the value that prints the boundary at the geometric edge. Equation (11) gives a displacement of 3.69 nm into the shadow. Solving the threshold condition with the full profile (9) gives 3.69 nm. The two displacements agree to within one part in a thousand.